**Inverse effective mass from k·p coupling, compared with diagonalized bands**

For a nondegenerate band $n$, the program evaluates $(m_0/m)_{ij}=\delta_{ij}+(2/m_0)\sum_{l\ne n}\mathrm{Re}(p^i_{nl}p^j_{ln})/(E_n-E_l)$. Here $m_0$ is the free-electron mass, $\mathbf p_{nl}$ the momentum matrix element between Bloch states and $E_l$ the level energy at the expansion point. It asserts agreement with second differences of diagonalized energies at a [001] valley of a model diamond-lattice crystal, and at a general wave vector of a model without inversion symmetry. At the general point it also compares the band slope with the diagonal momentum. Further assertions move selected levels with projectors and cover the doubled and reversed shares, the critical gap for infinite mass, and the nearby band that adds nothing to the inverse mass. The quartic departure from the parabola along the transverse direction [100] and the change of the masses with a larger plane-wave basis are asserted within stated tolerances. The output gives $m_t=0.183\,m_0$ and $m_l=0.867\,m_0$, with the light transverse mass due mainly to the top valence pair below the valley state.

## Check in Python

```python
"""
Result under test: the inverse effective-mass tensor of a nondegenerate band n,
  (m0/m)_ij = delta_ij + (2/m0) sum_{l != n} Re[p^i_nl p^j_ln] / (E_n - E_l),
so levels below n raise the inverse mass and levels above n lower it.
Symbols: m0 free-electron mass, p_nl momentum matrix element, E_l band energy
at the expansion point. Wave vectors are in units of 2 pi/a, energies in eV.
KIN = hbar^2 (2 pi/a)^2 / (2 m0), so (2/m0)(hbar 2 pi/a)^2 = 4 KIN.
The formula is compared with second differences of diagonalized energies.
The crystal is a model with a local potential and no spin-orbit coupling.
"""
import itertools
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq

EDGE = 0.54e-9
SYMMETRIC = {3: -2.9, 8: 0.5, 11: 1.1}
ANTISYMMETRIC = {3: 1.0, 4: 0.7, 11: 0.2}
KIN = sc.hbar**2 * (2 * np.pi / EDGE)**2 / (2 * sc.m_e) / sc.e
BAND = 4                      # lowest conduction band, counted from zero
X_AXIS, Z_AXIS = np.eye(3)[0], np.eye(3)[2]


def make_crystal(center, cutoff=27.0, polar=False):
    """Fixed plane-wave set around center, and the potential matrix."""
    vectors = [g for g in itertools.product(range(-8, 9), repeat=3)
               if len({c % 2 for c in g}) == 1
               and np.sum((np.array(g) + center)**2) <= cutoff]
    G = np.array(vectors)
    diff = G[:, None, :] - G[None, :, :]
    square = np.sum(diff**2, axis=2)
    phase = np.pi / 4 * np.sum(diff, axis=2)
    V = np.zeros(square.shape, dtype=complex)
    for s, value in SYMMETRIC.items():
        V += value * (square == s) * np.cos(phase)
    if polar:
        for s, value in ANTISYMMETRIC.items():
            V += 1j * value * (square == s) * np.sin(phase)
    return G, V


def solve(crystal, k):
    G, V = crystal
    return np.linalg.eigh(V + np.diag(KIN * np.sum((G + k)**2, axis=1)))


def momentum_row(crystal, k, U, n):
    """Elements <l|p|n> in units of hbar 2 pi/a, one row per level l."""
    return U.conj().T @ ((crystal[0] + k) * U[:, [n]])


def level_terms(crystal, k, n):
    """Energies, states, momenta and each level's share of m0/m."""
    E, U = solve(crystal, k)
    P = momentum_row(crystal, k, U, n)
    terms = np.zeros((len(E), 3, 3), dtype=complex)
    for l in range(len(E)):
        if l != n:
            terms[l] = 4 * KIN * np.outer(P[l], P[l].conj()) / (E[n] - E[l])
    return E, U, P, terms


def followed_energy(crystal, k, state):
    """Energy of the level that continues the given state."""
    E, U = solve(crystal, k)
    return E[np.argmax(np.abs(state.conj() @ U))]


def measured_inverse(crystal, k, direction, state):
    """m0/m along direction from diagonalized energies only."""
    e0 = followed_energy(crystal, k, state)

    def second(h):
        plus = followed_energy(crystal, k + h * direction, state)
        minus = followed_energy(crystal, k - h * direction, state)
        return (plus + minus - 2 * e0) / h**2
    return (4 * second(0.002) - second(0.004)) / 3 / (2 * KIN)


def measured_tensor(crystal, k, state):
    axes = np.eye(3)
    T = np.diag([measured_inverse(crystal, k, a, state) for a in axes])
    for i, j in ((0, 1), (0, 2), (1, 2)):
        both = measured_inverse(crystal, k, axes[i] + axes[j], state)
        T[i, j] = T[j, i] = (both - T[i, i] - T[j, j]) / 2
    return T


def find_valley(crystal):
    def slope(z):
        k = np.array([0.0, 0.0, z])
        U = solve(crystal, k)[1]
        return momentum_row(crystal, k, U, BAND)[BAND, 2].real
    return np.array([0.0, 0.0, brentq(slope, 0.6, 0.98, xtol=1e-12)])


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


# General point of a crystal without inversion symmetry
kg = np.array([0.31, 0.17, 0.62])
polar = make_crystal(kg, polar=True)
Eg, Ug, Pg, terms_g = level_terms(polar, kg, BAND)
tensor_g = np.eye(3) + terms_g.sum(axis=0).real
direct_g = measured_tensor(polar, kg, Ug[:, BAND])
error_g = np.max(np.abs(tensor_g - direct_g))
assert error_g < 2e-4
step = 1e-4
gradient = np.array([(solve(polar, kg + step * a)[0][BAND]
                      - solve(polar, kg - step * a)[0][BAND]) / (2 * step)
                     for a in np.eye(3)])
assert np.allclose(gradient, 2 * KIN * Pg[BAND].real, atol=1e-4)

# Valley of the inversion-symmetric crystal
center = np.array([0.0, 0.0, 0.85])
crystal = make_crystal(center)
k0 = find_valley(crystal)
E, U, P, terms = level_terms(crystal, k0, BAND)
state = U[:, BAND]
tensor = np.eye(3) + terms.sum(axis=0).real
direct = measured_tensor(crystal, k0, state)
error_v = np.max(np.abs(tensor - direct))
assert error_v < 2e-4
assert np.all(np.linalg.eigvalsh(direct) > 0)
assert abs(direct[0, 0] - direct[1, 1]) < 2e-4
assert np.max(np.abs(direct - np.diag(np.diag(direct)))) < 2e-4

print("MODEL AND VALLEY")
show("cubic edge a", EDGE * 1e9, "nm", 2)
for s, value in SYMMETRIC.items():
    show(f"form factor at squared length {s}", value, "eV", 1)
show("KIN = hbar^2 (2 pi/a)^2/(2 m0)", KIN, "eV")
print("plane waves in the basis:", len(E))
show("valley position on [001]", k0[2], "x 2 pi/a")
for name, point in (("Gamma", np.zeros(3)), ("L", np.full(3, 0.5))):
    levels = solve(make_crystal(point), point)[0]
    show(f"conduction edge at {name} minus valley",
         levels[BAND] - E[BAND], "eV", 3)
    if name == "Gamma":
        show("valley minus valence top at Gamma",
             E[BAND] - levels[BAND - 1], "eV", 3)

print("INVERSE MASSES m0/m AND THEIR PARTS")
for name, i in (("transverse", 0), ("longitudinal", 2)):
    share = terms[:, i, i].real
    print(f"{name}: free 1, below {share[:BAND].sum():+.4f}, "
          f"above {share[BAND + 1:].sum():+.4f}, total {tensor[i, i]:.4f}")
    show(f"{name} from second differences", direct[i, i])
    show(f"{name} mass", 1 / tensor[i, i], "m0")
show("ratio m_l/m_t", tensor[0, 0] / tensor[2, 2], "", 3)


def move_group(group, fraction):
    """Scale the gap to a group by fraction, keeping states and momenta."""
    shift = (1 - fraction) * (E[BAND] - E[group[0]])
    projector = U[:, group] @ U[:, group].conj().T
    return crystal[0], crystal[1] + shift * projector


print("STRONGEST LEVELS, AND m0/m MEASURED AFTER HALVING THEIR GAP")
for name, i, axis in (("transverse", 0, X_AXIS), ("longitudinal", 2, Z_AXIS)):
    share = terms[:, i, i].real
    for side, best in (("below", np.argmax(share)), ("above", np.argmin(share))):
        group = np.flatnonzero(np.abs(E - E[best]) < 1e-6)
        gap = E[BAND] - E[best]
        part = share[group].sum()
        strength = 4 * KIN * np.sum(np.abs(P[group, i])**2)
        halved = measured_inverse(move_group(group, 0.5), k0, axis, state)
        assert abs(halved - (tensor[i, i] + part)) < 1e-3
        assert (halved > direct[i, i]) == (side == "below")
        print(f"{name}, {side}: levels {group + 1}, E_n-E_l {gap:.3f} eV, "
              f"2p^2/m0 {strength:.3f} eV")
        print(f"   share {part:+.4f}, m0/m after halving {halved:.4f}")
        if name == "transverse" and side == "below":
            mirror = measured_inverse(move_group(group, -1), k0, axis, state)
            assert abs(mirror - (tensor[i, i] - 2 * part)) < 1e-3
            show("   m0/m with these levels mirrored to above", mirror)
        if name == "longitudinal" and side == "above":
            critical = -part / (tensor[i, i] - part)
            flat = measured_inverse(move_group(group, critical), k0, axis, state)
            closer = measured_inverse(move_group(group, 0.8 * critical),
                                      k0, axis, state)
            assert abs(flat) < 1e-3 and closer < 0
            show("   critical gap for infinite mass", critical * abs(gap), "eV", 3)
            show("   m0/m measured at 0.8 of that gap", closer)

print("SELECTION RULES")
pair = [BAND - 2, BAND - 1]
assert abs(E[pair[0]] - E[pair[1]]) < 1e-7
pair_long = np.abs(terms[pair, 2, 2]).sum()
assert pair_long < 1e-8
print(f"top valence pair, size of longitudinal share: {pair_long:.1e}")
near = [BAND + 1]
near_share = max(abs(terms[near[0], i, i]) for i in range(3))
assert near_share < 1e-8
show("next conduction band above the valley by", E[near[0]] - E[BAND], "eV", 3)
print(f"its largest share along any cubic axis: {near_share:.1e}")
for name, i, axis in (("transverse", 0, X_AXIS), ("longitudinal", 2, Z_AXIS)):
    unchanged = measured_inverse(move_group(near, 0.5), k0, axis, state)
    assert abs(unchanged - direct[i, i]) < 1e-3
    show(f"{name} m0/m after halving its gap", unchanged)

print("RANGE OF THE PARABOLA, q ALONG THE CUBIC X AXIS")


def compare_parabola(q):
    true = followed_energy(crystal, k0 + q * X_AXIS, state) - E[BAND]
    return KIN * q**2 * tensor[0, 0], true


for q in (0.02, 0.05, 0.10):
    parabola, true = compare_parabola(q)
    print(f"q = {q:.2f} x 2 pi/a: parabola {1e3 * parabola:.2f} meV, "
          f"diagonalized {1e3 * true:.2f} meV")
misfit = [np.subtract(*compare_parabola(q)) for q in (0.01, 0.02)]
assert 14 < misfit[1] / misfit[0] < 18
show("misfit ratio when q doubles from 0.01 to 0.02", misfit[1] / misfit[0], "", 2)

print("CHECKS")
large = make_crystal(center, cutoff=45.0)
k_large = find_valley(large)
tensor_large = np.eye(3) + level_terms(large, k_large, BAND)[3].sum(axis=0).real
for name, i in (("transverse", 0), ("longitudinal", 2)):
    assert abs(tensor_large[i, i] / tensor[i, i] - 1) < 0.01
    show(f"{name} mass with {len(large[0])} plane waves",
         1 / tensor_large[i, i], "m0")
print(f"largest tensor error at the valley: {error_v:.1e}")
print("general point k, crystal without inversion:", kg, "x 2 pi/a")
print("its m0/m xx, yy, zz:", np.round(np.diag(tensor_g), 4))
print("its m0/m xy, xz, yz:", np.round(tensor_g[[0, 0, 1], [1, 2, 2]], 4))
show("largest discarded imaginary part", np.max(np.abs(terms_g.sum(axis=0).imag)))
print(f"largest tensor error there: {error_g:.1e}")
print("no test failed")
```

Output:

```
MODEL AND VALLEY
cubic edge a: 0.54 nm
form factor at squared length 3: -2.9 eV
form factor at squared length 8: 0.5 eV
form factor at squared length 11: 1.1 eV
KIN = hbar^2 (2 pi/a)^2/(2 m0): 5.1582 eV
plane waves in the basis: 142
valley position on [001]: 0.8528 x 2 pi/a
conduction edge at Gamma minus valley: 2.678 eV
valley minus valence top at Gamma: 0.814 eV
conduction edge at L minus valley: 1.003 eV
INVERSE MASSES m0/m AND THEIR PARTS
transverse: free 1, below +4.5648, above -0.1081, total 5.4566
transverse from second differences: 5.4566
transverse mass: 0.1833 m0
longitudinal: free 1, below +0.2871, above -0.1337, total 1.1534
longitudinal from second differences: 1.1534
longitudinal mass: 0.8670 m0
ratio m_l/m_t: 4.731
STRONGEST LEVELS, AND m0/m MEASURED AFTER HALVING THEIR GAP
transverse, below: levels [3 4], E_n-E_l 3.742 eV, 2p^2/m0 17.081 eV
   share +4.5648, m0/m after halving 10.0214
   m0/m with these levels mirrored to above: -3.6729
transverse, above: levels [17 18], E_n-E_l -18.137 eV, 2p^2/m0 1.020 eV
   share -0.0563, m0/m after halving 5.4004
longitudinal, below: levels [1], E_n-E_l 10.407 eV, 2p^2/m0 2.988 eV
   share +0.2871, m0/m after halving 1.4405
longitudinal, above: levels [16], E_n-E_l -17.884 eV, 2p^2/m0 1.798 eV
   share -0.1005, m0/m after halving 1.0529
   critical gap for infinite mass: 1.434 eV
   m0/m measured at 0.8 of that gap: -0.3135
SELECTION RULES
top valence pair, size of longitudinal share: 2.7e-30
next conduction band above the valley by: 0.542 eV
its largest share along any cubic axis: 7.6e-27
transverse m0/m after halving its gap: 5.4566
longitudinal m0/m after halving its gap: 1.1534
RANGE OF THE PARABOLA, q ALONG THE CUBIC X AXIS
q = 0.02 x 2 pi/a: parabola 11.26 meV, diagonalized 11.24 meV
q = 0.05 x 2 pi/a: parabola 70.37 meV, diagonalized 69.50 meV
q = 0.10 x 2 pi/a: parabola 281.46 meV, diagonalized 268.74 meV
misfit ratio when q doubles from 0.01 to 0.02: 15.94
CHECKS
transverse mass with 322 plane waves: 0.1833 m0
longitudinal mass with 322 plane waves: 0.8673 m0
largest tensor error at the valley: 6.6e-07
general point k, crystal without inversion: [0.31 0.17 0.62] x 2 pi/a
its m0/m xx, yy, zz: [ 2.7205  2.2772 -0.0504]
its m0/m xy, xz, yz: [-3.0143  0.6192  0.2652]
largest discarded imaginary part: 0.2616
largest tensor error there: 2.9e-08
no test failed
```
